# Why an evanescent tail in a semiconductor has density but no current: a numerical check

```python
"""Result under test, in one dimension: at a gap energy, a metal wave meeting a
semi-infinite semiconductor is totally reflected, |r| = 1. Its tail has constant phase, so it
has finite density and zero current.
Symbols: C = hbar^2/2m (eV nm^2); a = period; U = cosine potential amplitude;
E = energy from the mean crystal potential; k = metal wave number;
lam = factor of the decaying solution over one period, |lam| = exp(-kappa a);
L = logarithmic derivative of that solution at the interface z = 0;
phi = phase of r; tau = tail content / incident flux (dwell time)."""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, trapezoid
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.special import mathieu_a, mathieu_b

C = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18
HBAR = sc.hbar / sc.e * 1e15                 # eV fs
a, U = 0.43, 2.1                             # nm, eV: period and gap close to Cu2O
above_valence, metal_kinetic = 0.8, 7.0      # eV
E0 = C * (np.pi / a)**2
q = U / (2 * E0)
Ev, Ec = E0 * mathieu_b(1, q), E0 * mathieu_a(1, q)
E = Ev + above_valence
metal_bottom = E - metal_kinetic


def period_matrix(energy):
    """Carry (psi, psi') across one period by integrating the wave equation."""
    def rhs(z, y):
        w = (U * np.cos(2 * np.pi * z / a) - energy) / C
        return [y[1], w * y[0], y[3], w * y[2]]
    y = solve_ivp(rhs, (0, a), [1, 0, 0, 1], method="DOP853",
                  rtol=1e-11, atol=1e-12).y[:, -1]
    return np.array([[y[0], y[2]], [y[1], y[3]]])


def tail(energy):
    """Return lam, kappa and L of the decaying solution."""
    M = period_matrix(energy)
    D = np.trace(M) / 2
    assert abs(D) > 1, "energy must lie in the gap"
    lam = 1 / (D + np.sign(D) * np.sqrt(D * D - 1))
    return lam, -np.log(abs(lam)) / a, (lam - M[0, 0]) / M[0, 1]


def reflection(L, k):
    return (1j * k - L) / (1j * k + L)


def dwell(energy, d=1e-3):
    """hbar d(phi)/dE with the metal wave number held fixed, in fs."""
    k = np.sqrt((energy - metal_bottom) / C)
    up, down = (reflection(tail(energy + s)[2], k) for s in (d, -d))
    return HBAR * np.angle(up / down) / (2 * d)


def scatter(cells, gamma=0.0, per=400):
    """Complex finite-difference scattering: metal / crystal slab / metal."""
    h = a / per
    z = np.arange(cells * per + 1) * h
    V = U * np.cos(2 * np.pi * z / a) - 0.5j * gamma
    V[0], V[-1] = (V[0] + metal_bottom) / 2, (V[-1] + metal_bottom) / 2
    kh = np.arccos(1 - h * h * metal_kinetic / (2 * C))
    band = np.ones((3, z.size), complex)
    band[1] = -2 - h * h * (V - E) / C
    band[1, 0] += np.exp(1j * kh)
    band[1, -1] += np.exp(1j * kh)
    source = np.zeros(z.size, complex)
    source[0] = 2j * np.sin(kh)
    psi = solve_banded((1, 1), band, source)
    current = np.imag(np.conj(psi[:-1]) * psi[1:]) / np.sin(kh)
    return z, psi, psi[0] - 1, abs(psi[-1])**2, current


# Band edges: Mathieu values against the integrated wave equation
for edge in (Ev, Ec):
    assert abs(np.trace(period_matrix(edge)) / 2 + 1) < 1e-6

lam, kappa, L = tail(E)
k = np.sqrt(metal_kinetic / C)
v = 2 * C * k / HBAR                         # nm/fs
r = reflection(L, k)
phi = np.angle(r)
tau = dwell(E)
VG = U / 2
kappa_two = np.sqrt((-(E + E0) + np.sqrt(4 * E * E0 + VG**2)) / C)
assert abs(kappa_two / kappa - 1) < 0.05     # further plane waves left out

# Long crystal: neither real tail nor total reflection is assumed here
per = 400
z, psi, r_fd, T_long, current = scatter(30)
assert abs(abs(r_fd) - 1) < 1e-8 and abs(r_fd - r) < 1e-3
max_current = np.max(np.abs(current))
assert max_current < 1e-8
near = slice(0, 10 * per)
turned = psi[near] * np.exp(-0.5j * np.angle(r_fd)) * np.exp(kappa * z[near])
phase_error = np.max(np.abs(turned.imag)) / np.max(np.abs(turned.real))
assert phase_error < 1e-6
n0 = abs(psi[0])**2
assert abs(n0 / (4 * np.cos(phi / 2)**2) - 1) < 1e-3
cell = [trapezoid(abs(psi[j*per:(j+1)*per+1])**2, z[j*per:(j+1)*per+1])
        for j in range(6)]
assert abs(cell[5] / cell[0] / lam**10 - 1) < 2e-3
stored = trapezoid(abs(psi)**2, z)
assert abs(stored / (v * tau) - 1) < 2e-3
dL = (tail(E + 1e-3)[2] - tail(E - 1e-3)[2]) / 2e-3
assert abs(stored / n0 / (C * dL) - 1) < 2e-3

# The tail contains both running directions with equal weight
s = slice(2 * per, 3 * per)
u = psi[s] * np.exp(kappa * z[s])
share = [abs(np.mean(u * np.exp(-1j * g * np.pi * z[s] / a)))**2
         / np.mean(abs(u)**2) for g in (1, -1)]
assert abs(share[0] / share[1] - 1) < 1e-6 and share[0] > 0.3

# Finite slabs: decaying and growing parts whose ratio is not real carry current
slabs = []
for cells in (2, 4, 8):
    ratio = lam**(2 * cells) * (L - 1j * k) / (L + 1j * k)
    A = 2j * k / ((L + 1j * k) + ratio * (1j * k - L))
    T_formula = -2 * L * np.imag(np.conj(A) * A * ratio) / k
    _, p, r_s, T, _ = scatter(cells)
    assert abs(T / T_formula - 1) < 5e-3
    assert abs(abs(r_s)**2 + T - 1) < 1e-8
    turn = abs(np.angle((p[-1] / p[0])**2)) / 2
    assert turn > 0.01
    slabs.append((cells, T, np.degrees(turn)))

# Weak absorption in the crystal draws a current into the tail
gamma = 0.010
loss = 1 - abs(scatter(30, gamma)[2])**2
assert abs(loss / (gamma * tau / HBAR) - 1) < 0.02

# Gap-state density by counting levels of a large closed metal box
pb, metal_cells, crystal_cells = 80, 100, 12
hb = a / pb
zb = np.arange(-metal_cells * pb + 1, crystal_cells * pb) * hb
i0 = metal_cells * pb - 1
Vb = np.where(np.arange(zb.size) < i0, metal_bottom,
              U * np.cos(2 * np.pi * zb / a))
Vb[i0] = (metal_bottom + U) / 2
levels, states = eigh_tridiagonal(2 * C / hb**2 + Vb,
                                  np.full(zb.size - 1, -C / hb**2),
                                  select="v", select_range=(E - 0.25, E + 0.25))
i = 1 + np.argmin(abs(levels[1:-1] - E))
weight = np.sum(states[i0 + 1:, i]**2) + states[i0, i]**2 / 2
dos_box = 2 * weight / ((levels[i + 1] - levels[i - 1]) / 2)
dos_formula = dwell(levels[i]) / (np.pi * HBAR)
assert abs(dos_box / dos_formula - 1) < 0.02
dos = tau / (np.pi * HBAR)
areal = dos / a**2 * 1e14

# Two decaying waves over a surface cell, uniform 1 eV barrier, at z = 0
G = 2 * np.pi / a
x = np.arange(200) * a / 200
k1, k2 = (np.sqrt(1 / C + (0.25 * G + g)**2) for g in (0, G))
wave2 = 0.5 * np.exp(1j * G * x)
eddy = np.imag(np.conj(1 + wave2) * (-k1 - k2 * wave2))
with_growing = np.imag(np.conj(1 + 0.1j + wave2)
                       * (-k1 + 0.1j * k1 - k2 * wave2))
assert np.max(abs(eddy)) > 0.1 and abs(eddy.mean()) < 1e-10
assert abs(with_growing.mean()) > 0.1

# Band masses of the model, then effects left out, with rough Cu2O values
de = 1e-3
mc = C * tail(Ec - de)[1]**2 / de
mv = C * tail(Ev + de)[1]**2 / de


def kappa_masses(m_c, m_v):
    c2, v2 = m_c * (Ec - E) / C, m_v * (E - Ev) / C
    return np.sqrt(c2 * v2 / (c2 + v2))


assert abs(kappa_masses(mc, mv) / kappa - 1) < 0.1
me_real, mh_real, eps_r, acceptors, temp = 1.0, 0.6, 7.5, 1e16, 300.0
kT = sc.k * temp / sc.e
Nv = 2 * (2 * np.pi * mh_real * sc.m_e * sc.k * temp / sc.h**2)**1.5 * 1e-6
fermi_bulk = kT * np.log(Nv / acceptors)
assert fermi_bulk > 3 * kT                   # non-degenerate; E stays in gap
bending = above_valence - fermi_bulk
eps = eps_r * sc.epsilon_0
width = np.sqrt(2 * eps * bending / (sc.e * acceptors * 1e6))
field = 2 * bending / width
drop = field * 1e-9 / (2 * kappa)
image = np.sqrt(sc.e * field / (4 * np.pi * eps))
log_tunnel = -np.sqrt(mh_real * bending / C) * width * 1e9 / np.log(10)
richardson = 4 * np.pi * mh_real * sc.m_e * sc.e * sc.k**2 / sc.h**3 * 1e-4
thermionic = richardson * temp**2 * np.exp(-above_valence / kT)

print(f"period a = {a:.2f} nm; potential amplitude U = {U:.2f} eV")
print(f"zone-boundary energy E0 = {E0:.3f} eV; V_G = {VG:.3f} eV")
print(f"band edges Ev = {Ev:.3f} eV, Ec = {Ec:.3f} eV; gap = {Ec-Ev:.3f} eV")
print(f"energy E = {E:.3f} eV, {above_valence:.2f} eV above Ev")
print(f"metal kinetic energy = {metal_kinetic:.2f} eV; k = {k:.3f} 1/nm")
print(f"metal velocity v = {v:.3f} nm/fs")
print(f"factor per period lam = {lam:.4f}")
print(f"kappa = {kappa:.3f} 1/nm; two-wave estimate = {kappa_two:.3f} 1/nm")
print(f"density decay length 1/(2 kappa) = {1/(2*kappa):.3f} nm")
print(f"logarithmic derivative L = {L:.3f} 1/nm")
print(f"reflection phase phi = {np.degrees(phi):.2f} deg")
print(f"tail phase phi/2 = {np.degrees(phi)/2:.2f} deg (mod 180)")
print(f"|r|^2 from scattering calculation = {abs(r_fd)**2:.8f}")
print(f"largest current / incident current = {max_current:.0e} (rounding)")
print(f"largest out-of-phase part of tail = {phase_error:.0e} (relative)")
print(f"interface density / incident density = {n0:.3f}")
for j in range(4):
    print(f"content of cell {j+1} per unit incident density = {cell[j]:.5f} nm")
print(f"whole tail content per unit incident density = {stored:.4f} nm")
print(f"dwell time tau = {tau:.4f} fs")
print(f"weights of +pi/a and -pi/a waves = {share[0]:.4f}, {share[1]:.4f}")
print(f"gap states per channel, with spin = {dos:.4f} 1/eV")
print(f"box count / formula at nearby level = {dos_box/dos_formula:.4f}")
print(f"areal gap-state density if each surface cell has one channel = {areal:.2e} 1/(eV cm2)")
for cells, T, turn in slabs:
    print(f"slab {cells*a:.2f} nm: transmission = {T:.3e}, "
          f"end-to-end phase = {turn:.1f} deg (mod 180)")
print(f"absorption width Gamma = {gamma*1e3:.0f} meV: 1-|r|^2 = {loss:.5f}")
print(f"Gamma tau/hbar = {gamma*tau/HBAR:.5f}")
print(f"two decaying waves: largest local Im(psi* psi') = "
      f"{np.max(abs(eddy)):.2f} 1/nm")
print(f"its cell average = {abs(eddy.mean()):.0e} 1/nm (rounding)")
print(f"average with a growing wave added = {with_growing.mean():.2f} 1/nm")
print(f"model masses: conduction {mc:.3f}, valence {mv:.3f} m_e")
print(f"rough Cu2O masses: electron {me_real:.1f}, hole {mh_real:.1f} m_e")
print(f"decay length with rough Cu2O masses = "
      f"{1/(2*kappa_masses(me_real, mh_real)):.3f} nm")
print(f"rough permittivity = {eps_r:.1f}; acceptors = {acceptors:.0e} 1/cm3")
print(f"temperature = {temp:.0f} K; kT = {kT:.4f} eV")
print(f"bulk Fermi level above valence edge (full ionization) = {fermi_bulk:.3f} eV")
print(f"band bending = {bending:.3f} eV; depletion width = {width*1e9:.0f} nm")
print(f"interface field = {field*1e-8:.4f} MV/cm")
print(f"drop of depletion potential alone over decay length = {drop*1e3:.2f} meV")
print(f"image-force lowering = {image*1e3:.1f} meV")
print(f"log10 tunnelling factor at bulk valence edge = {log_tunnel:.0f}")
print(f"one-way thermionic current without image-force lowering = {thermionic:.1e} A/cm2")
print("tests ok")
```

Output:

```
period a = 0.43 nm; potential amplitude U = 2.10 eV
zone-boundary energy E0 = 2.034 eV; V_G = 1.050 eV
band edges Ev = 0.920 eV, Ec = 3.011 eV; gap = 2.091 eV
energy E = 1.720 eV, 0.80 eV above Ev
metal kinetic energy = 7.00 eV; k = 13.555 1/nm
metal velocity v = 1.569 nm/fs
factor per period lam = -0.4509
kappa = 1.852 1/nm; two-wave estimate = 1.857 1/nm
density decay length 1/(2 kappa) = 0.270 nm
logarithmic derivative L = -9.358 1/nm
reflection phase phi = -69.24 deg
tail phase phi/2 = -34.62 deg (mod 180)
|r|^2 from scattering calculation = 1.00000000
largest current / incident current = 2e-13 (rounding)
largest out-of-phase part of tail = 1e-13 (relative)
interface density / incident density = 2.709
content of cell 1 per unit incident density = 0.58246 nm
content of cell 2 per unit incident density = 0.11844 nm
content of cell 3 per unit incident density = 0.02408 nm
content of cell 4 per unit incident density = 0.00490 nm
whole tail content per unit incident density = 0.7311 nm
dwell time tau = 0.4659 fs
weights of +pi/a and -pi/a waves = 0.4980, 0.4980
gap states per channel, with spin = 0.2253 1/eV
box count / formula at nearby level = 1.0001
areal gap-state density if each surface cell has one channel = 1.22e+14 1/(eV cm2)
slab 0.86 nm: transmission = 1.360e-01, end-to-end phase = 53.1 deg (mod 180)
slab 1.72 nm: transmission = 5.964e-03, end-to-end phase = 55.3 deg (mod 180)
slab 3.44 nm: transmission = 1.022e-05, end-to-end phase = 55.4 deg (mod 180)
absorption width Gamma = 10 meV: 1-|r|^2 = 0.00705
Gamma tau/hbar = 0.00708
two decaying waves: largest local Im(psi* psi') = 6.34 1/nm
its cell average = 0e+00 1/nm (rounding)
average with a growing wave added = 1.26 1/nm
model masses: conduction 0.202, valence 0.338 m_e
rough Cu2O masses: electron 1.0, hole 0.6 m_e
decay length with rough Cu2O masses = 0.165 nm
rough permittivity = 7.5; acceptors = 1e+16 1/cm3
temperature = 300 K; kT = 0.0259 eV
bulk Fermi level above valence edge (full ionization) = 0.183 eV
band bending = 0.617 eV; depletion width = 226 nm
interface field = 0.0546 MV/cm
drop of depletion potential alone over decay length = 1.47 meV
image-force lowering = 32.4 meV
log10 tunnelling factor at bulk valence edge = -306
one-way thermionic current without image-force lowering = 2.4e-07 A/cm2
tests ok
```
